Thermal rectification by two joined segments and the resistance-matching optimum

Two segments joined in series can carry different heat fluxes in the two directions if their conductivities respond differently to temperature. For a full temperature bias Δ, the ratio of the forward to the reverse flux is

J_f/J_r = 1 + (b₁ − b₂) r₁ r₂ Δ + O(Δ²).     (1)

Here b₁ and b₂ are the relative slopes of the conductivities with temperature, in 1/K, and r₁ and r₂ are the fractions of the total thermal resistance, with r₁ + r₂ = 1. Both are taken at the mean temperature T₀. Forward means that the free end of segment 1 is hot. Since r₁r₂ = r₁(1 − r₁) is largest at r₁ = 1/2, equal resistances give the strongest leading-order rectification for given materials, mean temperature and bias. If the conductivities are linear in temperature, this optimum holds at every bias for which they stay positive, as shown below.

**Setting and signs**

The heat flow is steady and one-dimensional, the segments have equal cross-sections, the joint has no resistance, and no heat leaves through the sides. The coordinate x runs from the free end of segment 1 to the free end of segment 2, and J is positive in that direction. Write θ(x) = T(x) − T₀. The free ends are held at θ = u and θ = −u. Forward operation has u > 0 and Δ = 2u. Reversal exchanges the terminal temperatures, which replaces u by −u and makes J negative. Thus J_f = J(u) and J_r = −J(−u), both positive.

Segment i has length L_i and conductivity k_i0 at T₀. Its resistance for unit area is R_i = L_i/k_i0. Further,

R = R₁ + R₂, r_i = R_i/R, D = b₁ − b₂.

**First derivation: integrating the conductivity**

Let the conductivities be linear,

k_i = k_i0(1 + b_i θ), with |b_i|u < 1 for u > 0,

so that they are positive throughout the range used. Fourier's law is J = −k dθ/dx. In a steady state J is the same at every x. Call the joint temperature θ_m. Integration over segment 1 gives

J L₁ = ∫ from θ_m to u of k₁ dθ = k₁₀[(u − θ_m) + b₁(u² − θ_m²)/2],

and integration over segment 2 gives

J L₂ = ∫ from −u to θ_m of k₂ dθ = k₂₀[(u + θ_m) − b₂(u² − θ_m²)/2].

The minus sign before b₂ arises because θ_m² − u² has been written as −(u² − θ_m²). Divide each equation by its k_i0 and set q = u² − θ_m²:

J R₁ = (u − θ_m) + b₁q/2,     (2)
J R₂ = (u + θ_m) − b₂q/2.     (3)

On addition the terms linear in θ_m cancel:

J R = 2u + D q/2.     (4)

This is exact for linear conductivities. If b₁ = b₂, then J R = 2u in both directions, and there is no rectification.

For the leading correction, q is needed to order u². At constant conductivity the temperature falls by 2r₁u across segment 1, so

θ_m = u − 2r₁u + O(u²) = (r₂ − r₁)u + O(u²),

where 1 = r₁ + r₂ was used. Hence

q = u²[1 − (r₂ − r₁)²] + O(u³).

The bracket factorizes as (1 − r₂ + r₁)(1 + r₂ − r₁) = (2r₁)(2r₂) = 4r₁r₂. Equation (4) becomes

J R = 2u[1 + D r₁r₂u + O(u²)].     (5)

Replacing u by −u and changing the overall sign gives

J_r R = 2u[1 − D r₁r₂u + O(u²)].

The quotient is 1 + 2D r₁r₂u + O(u²). With 2u = Δ, this is (1).

**Second derivation: the resistance at the local temperature**

The second route does not require linear conductivities. Let each k_i be a smooth positive function of temperature, and define b_i as d ln k_i/dT at T₀. Divide Fourier's law by k and integrate over the whole length. The total temperature drop is

2u = J ∫ dx/k(θ(x)).     (6)

The integral is the resistance at the temperatures that are actually present. In segment i,

1/k_i = (1/k_i0)[1 − b_iθ + O(θ²)].

To first order in u, the term b_iθ may be evaluated on the profile for constant conductivities, because the correction to that profile is of order u². The unperturbed profile is a straight line in each segment, so the average of θ over a segment is the mean of its end values. For segment 1 these are u and (r₂ − r₁)u:

average θ in segment 1 = u(1 + r₂ − r₁)/2 = r₂u.

For segment 2 they are (r₂ − r₁)u and −u:

average θ in segment 2 = u(r₂ − r₁ − 1)/2 = −r₁u.

Insert these averages in (6):

2u = J[R₁(1 − b₁r₂u) + R₂(1 + b₂r₁u) + R·O(u²)].

With R_i = r_iR, the two corrections share the factor r₁r₂:

2u = J R[1 − D r₁r₂u + O(u²)].

Solving for J gives (5) again, and reversal gives (1).

This form shows the mechanism. In forward operation segment 1 is on average r₂u above T₀, and segment 2 is r₁u below it. If b₁ > b₂, the change of total resistance is more favourable than in reverse. The product r₁r₂ has a direct origin: one factor is the share of the resistance that a segment contributes, the other is its mean displacement from T₀. A segment with nearly all the resistance has a mean temperature near T₀ in both directions. A segment with almost none is displaced by nearly u, but its resistance hardly matters. In either limit the leading-order rectification vanishes.

**The next order and the reference temperature**

Write J R = 2u G(u), with G(0) = 1. Then J_f/J_r = G(u)/G(−u). Its logarithm changes sign when u does, so for sufficiently smooth conductivities its expansion has odd powers alone:

ln(J_f/J_r) = s + O(Δ³), s = D r₁r₂Δ.     (7)

Exponentiation gives J_f/J_r = 1 + s + s²/2 + O(Δ³). Curvature of k(T) therefore first enters the ratio at third order.

This depends on the choice of T₀. If slopes and resistance fractions are taken at the cold end, a distance u below the mean, they differ from their values at T₀ by terms of order u in general. The product D r₁r₂Δ then has an error of order Δ². The leading law survives, but (7) loses one order of accuracy.

**Why equal resistances remain optimal for linear conductivities**

Maximizing r₁r₂ settles the leading order. For a finite bias, return to (2) and (3). Define

δ = r₂ − r₁, B = r₂b₁ + r₁b₂.

Dividing (2) by r₁ and (3) by r₂ gives two expressions for J R. Equate them and multiply by r₁r₂:

r₂[(u − θ_m) + b₁q/2] = r₁[(u + θ_m) − b₂q/2].

Collecting terms and using r₁ + r₂ = 1 gives

θ_m = δu + Bq/2,

or, with q written out,

Bθ_m²/2 + θ_m − δu − Bu²/2 = 0.     (8)

Multiply by 2B and add 1 to both sides:

(1 + Bθ_m)² = 1 + 2Bδu + B²u².     (9)

B is a weighted mean of b₁ and b₂, so |Bu| < 1. The joint temperature lies between the terminal temperatures, so 1 + Bθ_m > 0, which selects the positive root.

Now vary δ with b₁, b₂ and u fixed. Since r₂ = (1 + δ)/2 and r₁ = (1 − δ)/2, dB/dδ = D/2. Differentiation of (8) gives

(1 + Bθ_m) dθ_m/dδ = u + D(u² − θ_m²)/4 = u + Dq/4.

By (4), G = 1 + Dq/(4u), so the right side is uG. Also dq/dδ = −2θ_m dθ_m/dδ. Therefore

dG/dδ = −[Dθ_m/(2u)] dθ_m/dδ,
d ln G/dδ = −Dθ_m/[2(1 + Bθ_m)].     (10)

These equations hold for either sign of u. Let θ_f and θ_r be the joint temperatures in forward and reverse operation. Subtracting the two forms of (10) yields

d ln(J_f/J_r)/dδ = −(D/2)[θ_f/(1 + Bθ_f) − θ_r/(1 + Bθ_r)].     (11)

The function θ/(1 + Bθ) has derivative 1/(1 + Bθ)² > 0, so the bracket has the sign of θ_f − θ_r. To find that sign, subtract the reverse form of (9) from the forward form:

B(θ_f − θ_r)[2 + B(θ_f + θ_r)] = 4Bδu.

For B ≠ 0, division by B gives

θ_f − θ_r = 4δu/[2 + B(θ_f + θ_r)].

The denominator is the sum of two positive quantities, 1 + Bθ_f and 1 + Bθ_r. For B = 0, (8) gives θ_f − θ_r = 2δu directly. In both cases the difference has the sign of δ.

Hence, for D > 0, the ratio rises with δ while δ < 0 and falls while δ > 0. Its single maximum is at δ = 0, where r₁ = r₂ = 1/2. For D < 0 the ratio has its minimum there, and the inverse ratio its maximum.

At δ = 0, B equals S = (b₁ + b₂)/2, and (9) gives 1 + Sθ_m = W with W = √(1 + S²u²). The joint temperature is then the same in both directions. From (8), q = 2θ_m/S = 2(W − 1)/S². Since S²u² = W² − 1, this is q = 2u²/(1 + W), which also has the correct limit q = u² at S = 0. Consequently

J_f/J_r = (1 + x)/(1 − x), x = Du/[2(1 + W)].     (12)

Positive conductivities require Du < 2, and W ≥ 1. Thus x < 1/2, and the ratio in this linear model stays below 3. The limit is approached when b₁u → 1 and b₂u → −1, where each conductivity tends to zero at one end of the temperature range.

**Glass joined to germanium**

Take a 40 µm layer of a generic glass as segment 1 and 2.0 mm of crystalline germanium as segment 2. The terminals are at 320 K and 280 K, so T₀ = 300 K, u = 20 K and Δ = 40 K. Rough typical conductivities at 300 K are 1.2 W/(m K) for the glass and 60 W/(m K) for germanium. Near this temperature they are modelled by power laws with rough exponents 0.30 and −1.25. The logarithmic slope of Tⁿ is n/T, so

b₁ = 0.30/300 = 0.001000 1/K,
b₂ = −1.25/300 = −0.004167 1/K,
D = 0.005167 1/K.

The resistances are equal:

R₁ = 40×10⁻⁶/1.2 = 3.333×10⁻⁵ m² K/W,
R₂ = 2.0×10⁻³/60 = 3.333×10⁻⁵ m² K/W.

Equation (1) gives

J_f/J_r ≈ 1 + 0.005167 × 0.25 × 40 = 1.0517.

With constant conductivities the flux would be 60.0 W/cm². The full solution for linear conductivities gives 61.55 W/cm² with the glass hot and 58.45 W/cm² with the germanium hot, a ratio of 1.0530. The excess over the leading value is mostly s²/2 = 0.0517²/2 = 0.0013. The joint is at 299.68 K in both directions, as the result for δ = 0 requires.

Now keep the glass, the mean temperature and the bias fixed, and change the germanium length. At 1.0 mm and 4.0 mm, where r₁ is 2/3 and 1/3, the ratio is 1.0470. At 0.5 mm and 8.0 mm, where r₁ is 0.8 and 0.2, it is 1.034. Values for r₁ and 1 − r₁ nearly coincide because s, and hence the ratio through second order, is symmetric under exchange of r₁ and r₂. The small differences in the numerical output are of third order.

The maximum is flat, since 4r₁r₂ = 1 − δ². Matching the resistances at the cold end instead gives r₁ = 0.475 at T₀, hence δ = 0.05. This lowers s by 0.25 % of itself, and the ratio becomes 1.0529.

The orders of the errors were tested at r₁ = 0.3 with the slopes above. With power-law conductivities, doubling the bias from 10 K to 20 K multiplied the remainder in (7) by 2 to the power 3.00. Doubling it from 2 K to 4 K multiplied the remainder in (1) by 2 to the power 2.01. With linear conductivities whose slopes and fractions were assigned at the cold end, the same doubling from 2 K to 4 K multiplied the error of the logarithmic law by 2 to the power 2.00.

**The real assembly**

The model leaves out contact resistance, which is the largest of the corrections estimated here. Suppose that the joint and both terminals each add 1×10⁻⁶ m² K/W, a rough value for a bonded contact. The ratio falls from 1.0530 to 1.0499, a loss of 5.8 % of its excess over one. Nearly all of this loss comes from the two terminal contacts. They lower each segment's share of the total resistance and also bring its mean temperature closer to T₀. The joint contact lowers the share too, but it moves the mean temperatures away from T₀, and for equal segments the two effects cancel to first order in the contact resistance. With all three contacts present and the glass layer fixed, the best germanium length is about 8 % greater than 2.0 mm, but the ratio there is only 1.0500 instead of 1.0499. Without contacts, replacing the linear conductivities by the power laws changes the ratio much less, from 1.0530 to 1.0531. For a square column 10 mm wide in surroundings at 300 K, with a rough air coefficient of 10 W/(m² K) and black sides, the side exchange is below 0.05 % of the reverse flux. Phonons with a rough path of 10 µm have a path-to-length ratio of 0.005 in the germanium, so a local conductivity is a reasonable description here. It becomes inaccurate well before the segment is as short as the path: at a length of ten paths, a reduction of the effective conductivity by roughly a tenth is already to be expected. In much thinner devices the same contacts would also take a larger share of the bias.

**What each derivation assumes**

Both derivations assume steady one-dimensional flow, Fourier's law with a local conductivity, a perfect joint, and terminal temperatures that are exchanged on reversal. They differ in what they require of k(T) and in what they deliver.

The first assumes that k is linear over the whole range between the terminals. In return it gives the flux at finite bias, the closed value (12), and the proof that equal resistances are optimal beyond leading order.

The second needs a smooth k(T) and a bias small enough for the first-order term to dominate. It covers curved conductivities and explains the factor r₁r₂, but it locates the optimum at leading order alone. For curved conductivities the logarithm in (7) has a term c(r₁)Δ³. Setting its derivative with respect to r₁ to zero gives

DΔ(1 − 2r₁) + c′(r₁)Δ³ = 0,

so for D ≠ 0 the optimum may move from 1/2 by an amount of order Δ². With the power laws of the example and a 40 K bias it lies at r₁ = 0.4994. Equal resistances at the mean temperature are therefore close to the optimum at fixed materials and terminal temperatures, with small contact resistances and with conductivities that are nearly linear over the bias.

Table of computed values

```
terminal temperatures: 320 K and 280 K
mean temperature: 300 K, full bias: 40 K
glass: k = 1.2 W/(m K), thickness = 40 um
germanium: k = 60 W/(m K), length = 2.0 mm
power-law exponents: glass 0.30, germanium -1.25
b1 (glass) = 0.001000 1/K, b2 (germanium) = -0.004167 1/K
b1 - b2 = 0.005167 1/K
R1 = 3.3333e-05 m^2 K/W, R2 = 3.3333e-05 m^2 K/W
total R = 6.6667e-05 m^2 K/W, r1 = 0.5000, r2 = 0.5000
flux with constant k: 60.000 W/cm^2
forward flux (glass hot): 61.550 W/cm^2
reverse flux (germanium hot): 58.450 W/cm^2
joint temperature forward: 299.683 K
joint temperature reverse: 299.683 K
flux ratio, leading order: 1.05167
flux ratio, linear k solved fully: 1.05302
ratio against bias (equal resistances): leading, full
  bias 10 K: 1.01292, 1.01300
  bias 20 K: 1.02583, 1.02617
  bias 40 K: 1.05167, 1.05302
  bias 80 K: 1.10333, 1.10885
ratio against germanium length (bias 40 K): r1, leading, full
  0.5 mm: 0.8000, 1.03307, 1.03367
  1.0 mm: 0.6667, 1.04593, 1.04701
  2.0 mm: 0.5000, 1.05167, 1.05302
  4.0 mm: 0.3333, 1.04593, 1.04700
  8.0 mm: 0.2000, 1.03307, 1.03362
error order of log ratio, curved k: 3.001
error order of ratio itself, curved k: 2.009
error order with cold-end reference: 2.001
ratio with power-law k(T): 1.05309
optimal r1 with power-law k(T): 0.49944
matched at cold end: r1 at mean = 0.4750
matched at cold end: ratio = 1.05289
each of three contacts: 1.0e-06 m^2 K/W
ratio with contacts: 1.04994
loss of (ratio - 1) by contacts: 5.82 %
square column width: 10 mm
side coefficients: air 10, radiation 6.12 W/(m^2 K)
bound on side loss / flux: 0.0450 %
long phonon path in germanium: 10 um
long phonon path / germanium length: 0.0050
```
